# Multiple reflections and the infrared measurement of oxygen in silicon: a numerical check

```python
# Result under test: with incoherent multiple reflections, the naive optical
# depth ln(T_reference/T_sample) exceeds the true weak oxygen optical depth x
# by the fraction 2 R^2/(1-R^2), if the reference wafer is transparent.
# R: intensity reflectance of one face; x = absorption coefficient * thickness;
# x_lat: lattice optical depth, present in both wafers.
# Independent side: Maxwell boundary conditions solved for a complex index,
# averaged over the optical phase of one pass; also an explicit ray ladder.
import numpy as np
from scipy import constants as sc

R = 0.30
n_index = (1 + np.sqrt(R)) / (1 - np.sqrt(R))
energy = 0.137                 # eV
thickness = 0.05               # cm
alpha_ox = 1.0                 # 1/cm
alpha_lat = 0.9                # 1/cm, rough
temperature = 300.0            # K
hc = sc.h * sc.c / sc.e * 100  # eV cm
x_ox = alpha_ox * thickness
x_lat = alpha_lat * thickness


def wave_transmission(phases, x):
    """Coherent transmittance from the field-matching equations."""
    phases = np.atleast_1d(phases)
    kappa = x / thickness * hc / (4 * np.pi * energy)
    N = n_index + 1j * kappa
    forward = np.exp(1j * phases - x / 2)
    backward = 1 / forward
    A = np.zeros((len(phases), 4, 4), complex)
    # unknown amplitudes: reflected, inside forward, inside backward, transmitted
    A[:, 0, :3] = [1, -1, -1]
    A[:, 1, :3] = [-1, -N, N]
    A[:, 2, 1], A[:, 2, 2], A[:, 2, 3] = forward, backward, -1
    A[:, 3, 1], A[:, 3, 2], A[:, 3, 3] = N * forward, -N * backward, -1
    rhs = np.zeros((len(phases), 4, 1), complex)
    rhs[:, :2, 0] = -1
    return np.abs(np.linalg.solve(A, rhs)[:, 3, 0])**2


phase_grid = np.arange(64) * np.pi / 64


def averaged_wave(x):
    return wave_transmission(phase_grid, x).mean()


def wave_excess(x, background=0.0):
    ratio = averaged_wave(background) / averaged_wave(background + x)
    return np.log(ratio) / x - 1


def slab_formula(x):
    return (1 - R)**2 * np.exp(-x) / (1 - R**2 * np.exp(-2 * x))


def excess_formula(x, background=0.0, product=R**2):
    p = product * np.exp(-2 * background)
    return np.log((1 - p * np.exp(-2 * x)) / (1 - p)) / x


def ray_ladder(R_front, R_back, x):
    """Follow one beam; return transmittance and mean number of passes."""
    inside, total, passes = 1 - R_front, 0.0, 0.0
    for m in range(80):
        inside *= np.exp(-x)
        escaped = inside * (1 - R_back)
        total += escaped
        passes += escaped * (2 * m + 1)
        inside *= R_back * np.exp(-x) * R_front
    return total, passes / total


def invert_transmission(T):
    root = np.sqrt((1 - R)**4 + 4 * R**2 * T**2)
    return -np.log((root - (1 - R)**2) / (2 * R**2 * T))


# Transmission law against Maxwell and against the ray ladder
for x in (0.0, 0.05, 0.3):
    assert abs(averaged_wave(x) / slab_formula(x) - 1) < 1e-6
    assert abs(ray_ladder(R, R, x)[0] / slab_formula(x) - 1) < 1e-12

# Weak-absorption limit, its first correction and its path-length meaning
limit = 2 * R**2 / (1 - R**2)
limit_wave = wave_excess(1e-4)
assert abs(limit_wave - limit) < 5e-5      # remainder is linear in x
assert abs(limit_wave - 0.20) < 0.005
mean_passes = ray_ladder(R, R, 0.0)[1]
assert abs(mean_passes - 1 - limit_wave) < 5e-5
drop_slope = (limit - wave_excess(0.01)) / 0.01
slope_formula = 2 * R**2 / (1 - R**2)**2
assert abs(drop_slope / slope_formula - 1) < 0.02  # next order in x

# The limit is an upper bound and the excess falls with absorption
trend = np.array([wave_excess(x) for x in (0.01, 0.05, 0.2, 0.5, 1, 2)])
assert np.all(np.diff(trend) < 0) and trend[0] < limit

# Finite absorption, lattice background and the cure
excess_clear = wave_excess(x_ox)
excess_lattice = wave_excess(x_ox, x_lat)
assert abs(excess_clear - excess_formula(x_ox)) < 1e-5
assert abs(excess_lattice - excess_formula(x_ox, x_lat)) < 1e-5
T_ref, T_sample = averaged_wave(x_lat), averaged_wave(x_lat + x_ox)
x_cured = invert_transmission(T_sample) - invert_transmission(T_ref)
assert abs(x_cured / x_ox - 1) < 1e-5
thick = 0.2                    # cm
excess_thick = excess_formula(alpha_ox * thick, alpha_lat * thick)
ladder_ratio = (ray_ladder(R, R, alpha_lat * thick)[0]
                / ray_ladder(R, R, (alpha_lat + alpha_ox) * thick)[0])
assert abs(np.log(ladder_ratio) / (alpha_ox * thick) - 1
           - excess_thick) < 1e-10

# Resolved fringes: excess at a transmission maximum and minimum
fringe_excess = []
for phase in (0.0, np.pi / 2):
    ratio = wave_transmission(phase, 0)[0] / wave_transmission(phase, 1e-4)[0]
    fringe_excess.append(np.log(ratio) / 1e-4 - 1)
assert abs(fringe_excess[0] - 2 * R / (1 - R)) < 1e-3
assert abs(fringe_excess[1] + 2 * R / (1 + R)) < 1e-3

# Residual fringes after Gaussian instrumental smoothing
resolution = 5e-4              # eV, full width at half maximum
sigma = resolution / np.sqrt(8 * np.log(2))
period = hc / (2 * n_index * thickness)
offsets = np.linspace(-8 * sigma, 8 * sigma, 2001)
weights = np.exp(-offsets**2 / (2 * sigma**2))
weights /= weights.sum()


def residual_swing(x):
    levels = [weights @ wave_transmission(p + np.pi * offsets / period, x)
              for p in (0.0, np.pi / 2)]
    return (levels[0] - levels[1]) / (levels[0] + levels[1])


swing_ref, swing_sample = residual_swing(0.0), residual_swing(x_ox)
damping = np.exp(-2 * np.pi**2 * sigma**2 / period**2)
assert abs(swing_ref / (2 * R * damping) - 1) < 0.01
fringe_error = (swing_ref + swing_sample) / x_ox

# Smearing of a Lorentzian oxygen band by the same instrument
band_width = 4e-3              # eV, full width, rough
half_width = band_width / 2
peak_loss = 1 - weights @ (half_width**2 / (half_width**2 + offsets**2))

# Lattice mismatch: 1 percent in thickness, 10 K in temperature.
# Both are errors in the corrected absorption, not in the naive one.
# The thickness error assumes division by the sample's own thickness;
# division by the reference thickness gives about 1.9 percent instead.
# The temperature model shares the photon between two equal phonons of 68.5 meV.
# Silicon has no phonon above about 64.5 meV, so the model gives too low a value:
# three-phonon occupation factors give about 3.3 to 3.7 percent for 10 K.
thickness_error = 0.01 * alpha_lat / alpha_ox


def two_phonon_factor(T):
    kT = sc.k * T / sc.e
    return 1 + 2 / np.expm1(energy / 2 / kT)


warming = two_phonon_factor(temperature + 10) / two_phonon_factor(temperature)
temperature_error = (warming - 1) * alpha_lat / alpha_ox

# Free electrons, Drude conductivity in SI units
carriers, mobility, mass_ratio = 4e14, 1400.0, 0.26  # 1/cm3, cm2/Vs, 1
omega = energy * sc.e / sc.hbar
tau = mobility * 1e-4 * mass_ratio * sc.m_e / sc.e
sigma_dc = carriers * 1e6 * sc.e * mobility * 1e-4
epsilon = n_index**2 + 1j * sigma_dc / (1 - 1j * omega * tau) / (
    sc.epsilon_0 * omega)
alpha_free = 2 * omega / sc.c * np.sqrt(epsilon).imag / 100

# Converging beam and back-face roughness (specular light only, with reflection
# and exit at the rough face taken as uncorrelated)
half_angle = 10.0              # degrees, outside the wafer
sin_inside = np.sin(np.radians(half_angle)) / n_index
path_error = 1 / np.sqrt(1 - sin_inside**2) - 1
wavelength_nm = hc * 1e7 / energy
rough_excess = []
for roughness in (1.0, 300.0):  # nm
    factor = np.exp(-(4 * np.pi * n_index * roughness / wavelength_nm)**2)
    value = 2 * R**2 * factor / (1 - R**2 * factor)
    R_back = R * factor
    assert abs(ray_ladder(R, R_back, 0.0)[1] - 1 - value) < 1e-10
    small = 1e-5
    ratio = ray_ladder(R, R_back, 0)[0] / ray_ladder(R, R_back, small)[0]
    assert abs(np.log(ratio) / small - 1 - value) < 1e-4
    rough_excess.append(value)

print(f"Surface reflectance: {R:.2f}")
print(f"Refractive index giving it: {n_index:.3f}")
print(f"Photon energy: {energy:.3f} eV")
print(f"Wafer thickness: {thickness:.2f} cm")
print(f"True oxygen absorption: {alpha_ox:.3f} 1/cm")
print(f"Rough lattice absorption: {alpha_lat:.2f} 1/cm")
print(f"Oxygen optical depth: {x_ox:.4f}")
print(f"Lattice optical depth: {x_lat:.4f}")
print(f"Weak-limit excess, formula: {100*limit:.2f} %")
print(f"Weak-limit excess, Maxwell: {100*limit_wave:.2f} %")
print(f"Mean passes of transmitted light: {mean_passes:.4f}")
print(f"First-correction coefficient: {slope_formula:.4f}")
print(f"Transparent reference transmittance: {averaged_wave(0):.5f}")
print(f"Sample transmittance, no lattice: {averaged_wave(x_ox):.5f}")
print(f"Excess at this depth, no lattice: {100*excess_clear:.2f} %")
alpha_clear = alpha_ox * (1 + excess_clear)
alpha_naive = alpha_ox * (1 + excess_lattice)
print(f"Naive absorption, no lattice: {alpha_clear:.4f} 1/cm")
print(f"The same, converted: {alpha_clear*1e-8:.4e} 1/angstrom")
print(f"Reference transmittance, with lattice: {T_ref:.5f}")
print(f"Sample transmittance, with lattice: {T_sample:.5f}")
print(f"Excess, with lattice: {100*excess_lattice:.2f} %")
print(f"Naive absorption, with lattice: {alpha_naive:.4f} 1/cm")
print(f"The same, converted: {alpha_naive*1e-8:.4e} 1/angstrom")
print(f"Corrected absorption: {x_cured/thickness:.4f} 1/cm")
print(f"Thick wafer: {thick:.2f} cm")
print(f"Excess in thick wafer, with lattice: {100*excess_thick:.2f} %")
print(f"Excess at resolved fringe maximum: {100*fringe_excess[0]:.1f} %")
print(f"Excess at resolved fringe minimum: {100*fringe_excess[1]:.1f} %")
print(f"Fringe period: {period:.3e} eV")
print(f"Instrument resolution, full width: {resolution:.1e} eV")
print(f"Worst residual-fringe error / true: {100*fringe_error:.2f} %")
print(f"Rough oxygen band full width: {band_width:.1e} eV")
print(f"Band peak lost by smearing: {100*peak_loss:.2f} %")
print(f"Error for 1 % thickness mismatch: {100*thickness_error:.2f} %")
print(f"Wafer temperature: {temperature:.0f} K")
print(f"10 K warmer, two-phonon model (too low for Si): {100*temperature_error:.2f} %")
print(f"Electron density: {carriers:.1e} 1/cm3")
print(f"Rough electron mobility: {mobility:.0f} cm2/Vs")
print(f"Rough conductivity mass: {mass_ratio:.2f} electron masses")
print(f"Drude free-carrier absorption: {alpha_free:.4f} 1/cm")
print(f"Beam half-angle: {half_angle:.0f} degrees")
print(f"Largest one-pass path increase: {100*path_error:.3f} %")
print(f"Weak excess, 1 nm back roughness: {100*rough_excess[0]:.2f} %")
print(f"Weak excess, 300 nm back roughness: {100*rough_excess[1]:.2f} %")
print("all good")
```

Printed output:

```
Surface reflectance: 0.30
Refractive index giving it: 3.422
Photon energy: 0.137 eV
Wafer thickness: 0.05 cm
True oxygen absorption: 1.000 1/cm
Rough lattice absorption: 0.90 1/cm
Oxygen optical depth: 0.0500
Lattice optical depth: 0.0450
Weak-limit excess, formula: 19.78 %
Weak-limit excess, Maxwell: 19.78 %
Mean passes of transmitted light: 1.1978
First-correction coefficient: 0.2174
Transparent reference transmittance: 0.53846
Sample transmittance, no lattice: 0.50742
Excess at this depth, no lattice: 18.74 %
Naive absorption, no lattice: 1.1874 1/cm
The same, converted: 1.1874e-08 1/angstrom
Reference transmittance, with lattice: 0.51042
Sample transmittance, with lattice: 0.48142
Excess, with lattice: 16.99 %
Naive absorption, with lattice: 1.1699 1/cm
The same, converted: 1.1699e-08 1/angstrom
Corrected absorption: 1.0000 1/cm
Thick wafer: 0.20 cm
Excess in thick wafer, with lattice: 10.92 %
Excess at resolved fringe maximum: 85.7 %
Excess at resolved fringe minimum: -46.2 %
Fringe period: 3.623e-04 eV
Instrument resolution, full width: 5.0e-04 eV
Worst residual-fringe error / true: 2.66 %
Rough oxygen band full width: 4.0e-03 eV
Band peak lost by smearing: 1.09 %
Error for 1 % thickness mismatch: 0.90 %
Wafer temperature: 300 K
10 K warmer, two-phonon model (too low for Si): 1.15 %
Electron density: 4.0e+14 1/cm3
Rough electron mobility: 1400 cm2/Vs
Rough conductivity mass: 0.26 electron masses
Drude free-carrier absorption: 0.0053 1/cm
Beam half-angle: 10 degrees
Largest one-pass path increase: 0.129 %
Weak excess, 1 nm back roughness: 19.78 %
Weak excess, 300 nm back roughness: 2.39 %
all good
```
